Appendix: How the number of three-phase fields in a Ni–Ga–As isotherm responds to phase stability

Question

A nickel contact on GaAs is described by an isothermal section of Ni–Ga–As with one compound on each binary edge and one ternary phase. The Gibbs energy of formation of a single phase is then changed, while temperature, pressure and all other energies stay fixed. By how much do the numbers of three-phase fields and of interior tie lines change, and in which direction?

Premises and result

Each element and each compound is a phase of fixed composition, so it is a point in the composition triangle. No two stable phases share a composition. A phase counts as stable if its Gibbs energy lies below that of every mixture of the other phases with the same overall composition. The section is nondegenerate: no four phases are in equilibrium together. Let b be the number of stable binary compounds, t the number of stable ternary compounds, N the number of three-phase triangles and L the number of tie lines in the interior of the section.

The triangles tile the section, and every stable phase is a corner of each triangle that touches it. The angles of N triangles sum to Nπ. Sorted by phase, the same angles give π for the three elements together, π for each binary compound on its edge, and 2π for each ternary compound in the interior. Hence

N = 1 + b + 2t.

The b binary compounds divide the outer boundary into 3 + b segments. Each segment borders one triangle and each interior tie line borders two, so 3N = 2L + 3 + b. Inserting N gives

L = b + 3t.

For a change Δb and Δt in the numbers of stable compounds, the responses are

ΔN = Δb + 2Δt and ΔL = Δb + 3Δt.

The energies enter these responses through the list of stable phases alone.

The model section

The phase list and all energies below are assumed; they define a model of a metal–III–V section, and the results belong to this model. The binary compounds are GaAs, NiGa and NiAs. The ternary phase is Ni₂GaAs, written τ. A further compound, Ni₃Ga, is a candidate that is unstable at the start.

Energies g are Gibbs energies of formation per atom, with the pure elements at zero. The assumed starting values are:

g(GaAs) = −400 meV
g(NiGa) = −360 meV
g(NiAs) = −300 meV
g(τ) = −380 meV
g(Ni₃Ga) = −150 meV

With b = 3 and t = 1, the result gives N = 6 and L = 6. The six fields are

Ga–NiGa–GaAs, As–NiAs–GaAs, Ni–NiGa–τ, Ni–NiAs–τ, NiGa–GaAs–τ and NiAs–GaAs–τ.

The six interior tie lines are NiGa–GaAs, NiAs–GaAs and the four lines from τ to Ni, NiGa, NiAs and GaAs.

Prediction by reasoning

Six changes are considered, each made separately from the starting state.

Change 1: τ is made slightly less stable, but remains stable. The phase list is the same, so Δb = Δt = 0. Neither count responds.

Change 2: τ is made so much less stable that it disappears. Now Δt = −1, which gives ΔN = −2 and ΔL = −3. The geometry shows the same sizes. The composition of τ lies on the line from NiGa to NiAs. When τ goes, its four surrounding fields merge into two, and its four tie lines are replaced by one.

Change 3: Ni₃Ga is made just stable enough to appear. Now Δb = +1, which gives ΔN = +1 and ΔL = +1. The new point on the Ni–Ga edge splits the field Ni–NiGa–τ by a tie line to τ.

Change 4: Ni₃Ga is made more stable still. It may now take a tie line to NiAs at the expense of the tie line Ni–τ. Such an exchange removes one line and adds one, so the responses relative to the starting state remain +1 and +1.

Change 5: NiAs is made unstable against nickel and arsenic. Now Δb = −1, which gives ΔN = −1 and ΔL = −1, provided that τ survives.

Change 6: NiAs is made more stable. The number of binary compounds stays the same, but the mixture of NiGa and NiAs gains on τ. If it overtakes τ, then Δt = −1, and the counts fall by 2 and 3. A more stable compound can therefore reduce the number of fields.

Calculation: the criterion

The reasoning leaves open which phases are stable at given energies. This is decided by the surface of lowest Gibbs energy above the composition triangle. Take two adjoining triangles that share the phases P and Q and have the opposite corners R and S. Their compositions x, written as atomic fractions, satisfy a balance

p x(P) + q x(Q) = r x(R) + s x(S), with r and s positive.

The surface bends upward across the tie line P–Q if

p g(P) + q g(Q) < r g(R) + s g(S).

If this holds at every interior tie line, the surface is convex. No mixture of its phases then lies below it, and the tiling is the equilibrium one, provided that each omitted compound lies above the surface. All the phase fields listed here satisfy these inequalities with the stated energies.

Calculation: changes 1 and 2

The competing reaction is NiGa + NiAs → τ. Each binary compound supplies half of the atoms, so τ is stable against this mixture if

g(τ) < [g(NiGa) + g(NiAs)]/2 = −330 meV.

Change 1 raises g(τ) from −380 to an assumed value of −350 meV. This is still 20 meV below the limit. The six fields remain, so ΔN = 0 and ΔL = 0.

Change 2 raises g(τ) to an assumed value of −300 meV, which is above the limit. The remaining fields are

Ga–NiGa–GaAs, As–NiAs–GaAs, Ni–NiGa–NiAs and NiGa–GaAs–NiAs.

There are four fields and three interior tie lines: NiGa–GaAs, NiAs–GaAs and NiGa–NiAs. Thus ΔN = −2 and ΔL = −3, as predicted.

Calculation: changes 3 and 4

On the Ni–Ga edge, Ni₃Ga competes with a mixture of Ni and NiGa that holds equal numbers of atoms in each phase. It appears when

g(Ni₃Ga) < g(NiGa)/2 = −180 meV.

The starting value lies above this limit. Change 3 lowers it to an assumed value of −200 meV, and Ni₃Ga appears. Whether it ties to τ alone or to NiAs as well depends on the reaction

2 Ni + τ → Ni₃Ga + NiAs.

The formula units contain 4 atoms of τ, 4 atoms of Ni₃Ga and 2 atoms of NiAs. The reaction energy is therefore

ΔG = 4g(Ni₃Ga) + 2g(NiAs) − 4g(τ).

For change 3, ΔG = 120 meV per reaction as written. It is positive, so Ni and τ stay in equilibrium. The field Ni–NiGa–τ is replaced by Ni–Ni₃Ga–τ and Ni₃Ga–NiGa–τ, while the other five fields remain. The section has seven fields and seven interior tie lines, so ΔN = +1 and ΔL = +1.

The sign of ΔG changes at

g(Ni₃Ga) = g(τ) − g(NiAs)/2 = −230 meV.

Change 4 lowers g(Ni₃Ga) to an assumed value of −250 meV, beyond this point, and gives ΔG = −80 meV. The tie line Ni–τ is lost and Ni₃Ga–NiAs takes its place. The fields are now

Ga–NiGa–GaAs, As–NiAs–GaAs, Ni–Ni₃Ga–NiAs, Ni₃Ga–NiAs–τ, Ni₃Ga–NiGa–τ, NiGa–GaAs–τ and NiAs–GaAs–τ.

There are again seven fields and seven interior tie lines. Changes 3 and 4 give the same counts but different equilibria. At the value of g(Ni₃Ga) where ΔG = 0, the four phases Ni, τ, Ni₃Ga and NiAs coexist. That state is degenerate and lies outside the premises of the count.

Calculation: changes 5 and 6

On the Ni–As edge, NiAs competes with the elements alone, so its stability limit is zero. Change 5 raises g(NiAs) from −300 to an assumed value of 50 meV, and the compound disappears. The fields are

Ga–NiGa–GaAs, Ni–NiGa–τ, NiGa–GaAs–τ, As–GaAs–τ and Ni–As–τ.

The ternary phase survives and now ties to arsenic. There are five fields and five interior tie lines, so ΔN = −1 and ΔL = −1.

In change 6, the stability condition of τ is solved for the energy of NiAs. The ternary phase disappears when

g(NiAs) < 2g(τ) − g(NiGa) = −400 meV.

Change 6 lowers g(NiAs) to an assumed value of −450 meV. The mixture of NiGa and NiAs then has an energy of −405 meV per atom at the composition of τ, below g(τ) = −380 meV. The section takes the same four fields as in change 2. Hence ΔN = −2 and ΔL = −3, although the energy of τ itself was not changed.

Answer

Change | Δb | Δt | ΔN | ΔL
1: τ less stable, still present | 0 | 0 | 0 | 0
2: τ lost | 0 | −1 | −2 | −3
3: Ni₃Ga appears | +1 | 0 | +1 | +1
4: Ni₃Ga appears, tie line exchanged | +1 | 0 | +1 | +1
5: NiAs lost | −1 | 0 | −1 | −1
6: NiAs more stable, τ lost | 0 | −1 | −2 | −3

The response is a step: it is zero until a phase enters or leaves the stable list. A binary compound then changes both counts by one, and a ternary compound changes them by two and three.

For the contact, the identity of the tie lines carries information that the counts do not. None of the seven sections, the starting one included, has a tie line between Ni and GaAs. Nickel on GaAs is therefore not in equilibrium in any of these model states, whether the section has four, five, six or seven three-phase fields.